# Sumi's Dynamical Coherent Potential and the Mean-Field Holstein Polaron: a numerical check

```python
"""Dynamical CPA = DMFT for one electron with local phonons (Holstein model).
Result under test, at zero temperature:
  Sigma(w) = g^2/(K(w-w0) - 2g^2/(K(w-2w0) - 3g^2/(...))),  K = 1/G + Sigma,
  G(w) = integral of rho(e)/(w - e - Sigma(w)).
g: coupling, w0: phonon energy, D: half bandwidth of a semi-elliptic band,
G: local Green function, Sigma: self-energy, K: inverse cavity propagator.
Energies are in eV except in the lattice-moment test, where the hopping is 1."""
import math
from collections import defaultdict
import numpy as np
from scipy.constants import physical_constants
from scipy.integrate import quad, trapezoid

D, W0, G_MAIN = 1.0, 0.2, 0.4
HARTREE = physical_constants["Hartree energy in eV"][0]


def ladder(energy, g, half=D, levels=70):
    """March upward from energy - levels*W0; lists of G, Sigma, K per level."""
    energy = np.asarray(energy, dtype=complex)
    green, sigma, cavity = ([None] * (levels + 1) for _ in range(3))
    for m in range(levels, -1, -1):
        frac = np.zeros_like(energy)
        for n in range(levels - m, 0, -1):
            frac = n * g * g / (cavity[m + n] - frac)
        zeta = energy - m * W0 - frac
        green[m] = 2 / (zeta * (1 + np.sqrt(1 - (half / zeta) ** 2)))
        sigma[m] = frac
        cavity[m] = 1 / green[m] + frac
    return green, sigma, cavity


def ground_state(g):
    """Lowest energy with E - Sigma(E) = -D, and the mass ratio 1 - Sigma'."""
    relax = g * g / W0
    low, high = -D - relax, min(-D, -relax)  # rigorous bounds
    for _ in range(4):
        grid = np.linspace(low, high, 1001)
        s = ladder(grid, g)[1][0].real
        below = (s < 0) & (grid - s < -D)
        first = int(np.argmax(~below))
        assert first > 0
        low, high = grid[first - 1], grid[first]
    e0, h = 0.5 * (low + high), 1e-6
    s = ladder(np.array([e0 - h, e0 + h]), g)[1][0].real
    return e0, 1 - (s[1] - s[0]) / (2 * h)


# ---- Impurity with an explicit bath: full matrix inverse against fractions
def test_impurity():
    rng = np.random.default_rng(3)
    eps, hyb = rng.uniform(-1, 1, 5), rng.uniform(0.1, 0.5, 5)
    nph, g, w = 25, 0.3, -0.2 + 0.3j
    electron = np.diag(np.concatenate([[0.0], eps]))
    electron[0, 1:] = electron[1:, 0] = hyb
    root = np.sqrt(np.arange(1, nph))
    x = np.diag(root, 1) + np.diag(root, -1)
    on_imp = np.zeros((6, 6))
    on_imp[0, 0] = 1
    ham = (np.kron(electron, np.eye(nph)) + g * np.kron(on_imp, x)
           + W0 * np.kron(np.eye(6), np.diag(np.arange(nph))))

    def k_inv(z):
        return z - np.sum(hyb ** 2 / (z - eps))
    worst = 0.0
    for n in (0, 1, 3):
        full = np.linalg.inv((w + n * W0) * np.eye(6 * nph) - ham)[n, n]
        up = down = 0.0
        for m in range(nph - 1, n, -1):
            up = m * g * g / (k_inv(w + (n - m) * W0) - up)
        for m in range(n):
            down = (m + 1) * g * g / (k_inv(w + (n - m) * W0) - down)
        worst = max(worst, abs(full - 1 / (k_inv(w) - up - down)))
    assert worst < 1e-10
    return worst


# ---- CPA condition: vacuum element of the single-site T-matrix
def test_t_matrix():
    size = 40
    green, sigma, _ = ladder(-0.3 + 0.2j, G_MAIN)
    root = np.sqrt(np.arange(1, size))
    v = G_MAIN * (np.diag(root, 1) + np.diag(root, -1))
    v = v - np.diag(np.array(sigma[:size]))
    medium = np.diag(np.array(green[:size]))
    t = v @ np.linalg.inv(np.eye(size) - medium @ v)
    assert abs(t[0, 0]) < 1e-9 and abs(t[1, 1]) > 1e-3
    return abs(t[0, 0]), abs(t[1, 1])


# ---- DMFT loop without continued fraction: bath chain from Lanczos recursion
def dmft_chain(g, length=60, nph=30, sweeps=60):
    alpha, beta = np.zeros(length), np.full(length, D / 2)
    number, root = np.arange(nph), np.sqrt(np.arange(1, nph))
    x = np.diag(root, 1) + np.diag(root, -1)
    for _ in range(sweeps):
        off = np.concatenate([[D / 2], beta[:length - 1]])
        h = (np.diag(np.concatenate([[0.0], alpha]))
             + np.diag(off, 1) + np.diag(off, -1))
        basis = np.zeros((length, (length + 1) * nph))
        basis[0, 0] = 1.0
        new_a, new_b = np.zeros(length), np.zeros(length)
        for j in range(length):
            psi = basis[j].reshape(length + 1, nph)
            out = h @ psi + psi * (W0 * number)
            out[0] += g * (psi[0] @ x)
            out = out.ravel()
            new_a[j] = basis[j] @ out
            for _repeat in range(2):
                out = out - basis[:j + 1].T @ (basis[:j + 1] @ out)
            new_b[j] = np.linalg.norm(out)
            if j + 1 < length:
                basis[j + 1] = out / new_b[j]
        alpha, beta = new_a, new_b
    return np.diag(alpha) + np.diag(beta[:-1], 1) + np.diag(beta[:-1], -1)


# ---- Exact lattice moments in integers; phonon basis states have squared norm n!
def act(state, dim, g, w0):
    new = defaultdict(int)
    for (site, phonons), amp in state.items():
        occ = dict(phonons)
        new[site, phonons] += w0 * sum(occ.values()) * amp
        for axis in range(dim):
            for step in (-1, 1):
                moved = list(site)
                moved[axis] += step
                new[tuple(moved), phonons] -= amp
        if g:
            n = occ.get(site, 0)
            more = {**occ, site: n + 1}
            new[site, tuple(sorted(more.items()))] += g * amp
            if n:
                less = {**occ, site: n - 1}
                if n == 1:
                    del less[site]
                new[site, tuple(sorted(less.items()))] += g * n * amp
    return new


def lattice_moments(dim, g, w0):
    states = [{((0,) * dim, ()): 1}]
    for _ in range(4):
        states.append(act(states[-1], dim, g, w0))
    result = []
    for k in range(9):
        left, right = states[k // 2], states[k - k // 2]
        result.append(sum(
            amp * right.get(key, 0)
            * math.prod(math.factorial(n) for _, n in key[1])
            for key, amp in left.items()))
    return result


# ---- CPA moments: the same equations as formal power series in u = 1/w
ORDER = 10


def mul(a, b):
    return [sum(a[j] * b[k - j] for j in range(k + 1)) for k in range(ORDER)]


def geometric(a):
    """Series of 1/(1-a) for a series a without constant term."""
    r = [1] + [0] * (ORDER - 1)
    for k in range(1, ORDER):
        r[k] = sum(a[j] * r[k - j] for j in range(1, k + 1))
    return r


def compose(coeffs, inner):
    total, power = [0] * ORDER, [1] + [0] * (ORDER - 1)
    for c in coeffs:
        total = [p + c * q for p, q in zip(total, power)]
        power = mul(power, inner)
    return total


def cpa_moments(free, g, w0):
    u = [0, 1] + [0] * (ORDER - 2)
    sigma = [0] * ORDER
    for _ in range(12):
        green = compose([0] + free, mul(u, geometric(mul(u, sigma))))
        cav = mul(green, geometric([-q for q in mul(green, sigma)]))
        frac = [0] * ORDER
        for n in range(6, 0, -1):
            lowered = mul(u, geometric([n * w0 * q for q in u]))
            c = compose(cav, lowered)
            frac = [n * g * g * q for q in mul(c, geometric(mul(c, frac)))]
        sigma = frac
    green = compose([0] + free, mul(u, geometric(mul(u, sigma))))
    return green[1:10]


print(f"half bandwidth D = {D:.3f} eV, phonon energy w0 = {W0:.3f} eV")
print(f"main coupling g = {G_MAIN:.3f} eV, g^2/w0 = {G_MAIN**2/W0:.3f} eV")
print(f"impurity inverse minus fractions, worst: {test_impurity():.1e} 1/eV")
t00, t11 = test_t_matrix()
print(f"T-matrix at w = -0.3+0.2i eV: |T00| = {t00:.1e}, |T11| = {t11:.4f} eV")

print("lattice moments, hopping t = 1, g = 2, w0 = 3 (units of t^8):")
for dim in (1, 2, 3):
    exact = lattice_moments(dim, 2, 3)
    cpa = cpa_moments(lattice_moments(dim, 0, 0), 2, 3)
    assert exact[:8] == cpa[:8]
    assert exact[8] - cpa[8] == 2 * (2 * dim) * 2 ** 4
    print(f"  z = {2*dim}: M8 lattice {exact[8]}, M8 CPA {cpa[8]}, "
          f"difference {exact[8]-cpa[8]}")

# Zero bandwidth: displaced-oscillator series
w_test, mean = 0.13 + 0.1j, (G_MAIN / W0) ** 2
poisson = sum(math.exp(-mean) * mean ** n / math.factorial(n)
              / (w_test + mean * W0 - n * W0) for n in range(80))
atomic_error = abs(ladder(w_test, G_MAIN, half=0.0)[0][0] - poisson)
assert atomic_error < 1e-9
print(f"zero bandwidth, fraction minus Poisson sum: {atomic_error:.1e} 1/eV")

# Weak coupling: second-order perturbation theory by quadrature
g_weak = 0.01


def rho(e):
    return 2 / (math.pi * D * D) * math.sqrt(max(D * D - e * e, 0.0))


shift = -g_weak ** 2 * quad(lambda e: rho(e) / (D + W0 + e), -D, D)[0]
extra = g_weak ** 2 * quad(lambda e: rho(e) / (D + W0 + e) ** 2, -D, D)[0]
e_weak, m_weak = ground_state(g_weak)
assert abs((e_weak + D) / shift - 1) < 0.01
assert abs((m_weak - 1) / extra - 1) < 0.01
print(f"g = {g_weak} eV: E0+D = {e_weak+D:.5e} eV, 2nd order {shift:.5e} eV")
print(f"g = {g_weak} eV: m*/m-1 = {m_weak-1:.5e}, 2nd order {extra:.5e}")

# Main example
e0, mass = ground_state(G_MAIN)
green0, sigma0, cavity0 = ladder(e0, G_MAIN)
print(f"polaron energy E0 = {e0:.6f} eV = {e0/HARTREE:.6f} hartree")
print(f"binding below band bottom = {-D-e0:.6f} eV")
print(f"Sigma(E0) = {sigma0[0].real:.6f} eV")
print(f"mass ratio m*/m = {mass:.4f}, weight Z = {1/mass:.5f}")
for n in range(1, 5):
    print(f"  K(E0-{n}w0) = {cavity0[n].real:.6f} eV")
for depth in (1, 2, 4, 8, 16):
    part = 0.0
    for n in range(depth, 0, -1):
        part = n * G_MAIN ** 2 / (cavity0[n].real - part)
    print(f"  Sigma(E0) with {depth:2d} floors = {part:.6f} eV")

# Independent DMFT solution
chain = dmft_chain(G_MAIN)
for w in (e0 - 0.2, 1j):
    by_chain = np.linalg.inv(w * np.eye(len(chain)) - chain)[0, 0]
    by_fraction = complex(ladder(w, G_MAIN)[0][0])
    # tolerance: finite bath chain and finite phonon basis
    assert abs(by_chain - by_fraction) < 1e-5
    print(f"w = {complex(w):.4f} eV: G fraction {by_fraction:.7f}, "
          f"DMFT loop {complex(by_chain):.7f} 1/eV")

# Spectrum: moments, damping threshold, local weight below the threshold
eta = 1e-3
grid = np.linspace(-3, 6, 18001)
spectrum = -ladder(grid + 1j * eta, G_MAIN)[0][0].imag / math.pi
m0, m1, m2 = (trapezoid(spectrum * grid ** k, grid) for k in range(3))
# tolerances: Lorentzian tails of width eta cut at the grid ends
assert abs(m0 - 1) < 2e-3 and abs(m1) < 2e-3
assert abs(m2 - (D * D / 4 + G_MAIN ** 2)) < 6e-3
print(f"spectral moments: {m0:.4f}, {m1:.4f} eV, {m2:.4f} eV^2")
print(f"expected second moment D^2/4+g^2 = {D*D/4+G_MAIN**2:.4f} eV^2")
probe = np.array([e0 + 0.5 * W0, e0 + W0 + 0.005]) + 1e-9j
damping = -ladder(probe, G_MAIN)[1][0].imag
assert abs(damping[0]) < 1e-4 and damping[1] > 1e-3
print(f"damping threshold E0+w0 = {e0+W0:.6f} eV")
print(f"-Im Sigma at E0+w0/2: {damping[0]:.1e} eV; "
      f"0.005 eV above threshold: {damping[1]:.4f} eV")
window = np.linspace(e0, e0 + W0, 20001)
inside = -ladder(window + 1e-7j, G_MAIN)[0][0].imag / math.pi
print(f"local spectral weight below threshold = {trapezoid(inside, window):.4f}")

print("g (eV), g^2/(w0 D), E0 (eV), Z, m*/m, exp(-(g/w0)^2):")
for g in (0.1, 0.2, 0.3, 0.4, 0.5):
    energy, ratio = ground_state(g)
    print(f"  {g:.1f}  {g*g/(W0*D):.3f}  {energy:.5f}  {1/ratio:.5f}  "
          f"{ratio:.3f}  {math.exp(-(g/W0)**2):.5f}")
print("PASS")
```

Output:

```
half bandwidth D = 1.000 eV, phonon energy w0 = 0.200 eV
main coupling g = 0.400 eV, g^2/w0 = 0.800 eV
impurity inverse minus fractions, worst: 1.4e-15 1/eV
T-matrix at w = -0.3+0.2i eV: |T00| = 5.7e-17, |T11| = 0.2870 eV
lattice moments, hopping t = 1, g = 2, w0 = 3 (units of t^8):
  z = 2: M8 lattice 594538, M8 CPA 594474, difference 64
  z = 4: M8 lattice 784344, M8 CPA 784216, difference 128
  z = 6: M8 lattice 1093566, M8 CPA 1093374, difference 192
zero bandwidth, fraction minus Poisson sum: 4.4e-16 1/eV
g = 0.01 eV: E0+D = -1.07341e-04 eV, 2nd order -1.07335e-04 eV
g = 0.01 eV: m*/m-1 = 1.61851e-04, 2nd order 1.61814e-04
polaron energy E0 = -1.194832 eV = -0.043909 hartree
binding below band bottom = 0.194832 eV
Sigma(E0) = -0.194832 eV
mass ratio m*/m = 1.4719, weight Z = 0.67938
  K(E0-1w0) = -1.146923 eV
  K(E0-2w0) = -1.400870 eV
  K(E0-3w0) = -1.632160 eV
  K(E0-4w0) = -1.853591 eV
  Sigma(E0) with  1 floors = -0.139504 eV
  Sigma(E0) with  2 floors = -0.174198 eV
  Sigma(E0) with  4 floors = -0.191479 eV
  Sigma(E0) with  8 floors = -0.194778 eV
  Sigma(E0) with 16 floors = -0.194832 eV
w = -1.3948+0.0000j eV: G fraction -0.9916360-0.0000000j, DMFT loop -0.9916360+0.0000000j 1/eV
w = 0.0000+1.0000j eV: G fraction 0.0057287-0.7663411j, DMFT loop 0.0057287-0.7663411j 1/eV
spectral moments: 0.9998, 0.0002 eV, 0.4127 eV^2
expected second moment D^2/4+g^2 = 0.4100 eV^2
damping threshold E0+w0 = -0.994832 eV
-Im Sigma at E0+w0/2: 1.4e-09 eV; 0.005 eV above threshold: 2.5227 eV
local spectral weight below threshold = 0.0710
g (eV), g^2/(w0 D), E0 (eV), Z, m*/m, exp(-(g/w0)^2):
  0.1  0.050  -1.01079  0.98371  1.017  0.77880
  0.2  0.200  -1.04396  0.93328  1.071  0.36788
  0.3  0.450  -1.10241  0.84184  1.188  0.10540
  0.4  0.800  -1.19483  0.67938  1.472  0.01832
  0.5  1.250  -1.38640  0.15080  6.631  0.00193
PASS
```
